How many periods a miniband state spans with monolayer well-width disorder

**Question.** A GaAs/AlGaAs superlattice has wells of 17 monolayers and barriers of 7. Each well is, at random, one monolayer too thin, correct, or one too thick. How many periods does a state inside the lowest miniband span, and how does that number scale with the disorder, the barrier and the energy?

**Answer.**

**Model and meaning of span**

Take one conduction band, motion along the growth axis, flat interfaces and no scattering except that from the wrong widths. The masses are m_w in the well and m_b in the barrier, and the barrier height is V. The envelope ψ and ψ'/m are continuous. Well j has width w + δ_j, where the δ_j are independent with mean zero and variance σ². Every barrier has width b.

Two lengths, both counted in periods, describe the span. The localization length ξ is defined by an amplitude falling as exp(−n/ξ) over n periods. The participation number is the inverse of the summed squared probabilities, and it tells how many periods share the state.

**The clean superlattice**

Let q = √(2m_wE)/ħ, κ = √(2m_b(V−E))/ħ and η = κm_w/(q m_b). Use the continuous pair u = ψ, v = m_wψ'/(q m). In a well u' = qv and v' = −qu, so a length s rotates (u,v) by R(qs), where

R(φ) = cos φ I + sin φ J, J = [[0, 1], [−1, 0]].

In a barrier u' = (κ/η)v and v' = ηκu. With C = cosh κb and S = sinh κb its matrix is

B = [[C, S/η], [ηS, C]] = C I + pK − mJ,

K = [[0, 1], [1, 0]], p = ½(η + 1/η)S, m = ½(η − 1/η)S.

The number p measures how strongly one barrier reflects. A wave e^{iqx} is the vector (1,i), and the reflected wave is (1,−i). Since K(1,i) = i(1,−i) and J(1,i) = i(1,i), the inverse B⁻¹ = C I − pK + mJ carries the transmitted wave t(1,i) back to

t[(C + im)(1,i) − ip(1,−i)].

The incident amplitude is one, so t = 1/(C + im) and r = −ipt. Hence R_b/T_b = p².

Now cut the chain at the well centres and put α = qw. Because JK = −KJ, R(α/2)KR(α/2) = K. The clean cell is therefore

M = R(α/2)BR(α/2) = cos θ I + aJ + pK,

cos θ = C cos α + m sin α, a = C sin α − m cos α.

Here θ is the Bloch phase per period. The determinant of M is one, which gives a² = sin²θ + p². Inside a miniband a cannot vanish. In the lowest one it is positive, since it tends to sin α as b → 0.

**One wrong well**

A well that is wider by δ inserts R(qδ) at its centre. To see what this does to a Bloch wave, rescale x = u/s, y = sv with s² = (a+p)/sin θ. Since (a+p)(a−p) = sin²θ, M becomes the pure rotation R(θ), and J becomes

[[0, 1/s²], [−s², 0]] = (aJ − pK)/sin θ.

The extra rotation is thus the exponential of g_f J − g_b K, with

g_f = qδa/sin θ, g_b = qδp/sin θ, g_f² − g_b² = q²δ².

The J part shifts the phase of a Bloch wave. The K part turns (1,i) into (1,−i), which is reflection, so to leading order |r|² = g_b². Differentiating cos θ at fixed E gives ∂θ/∂w = qa/sin θ, and therefore

|r|² = δ²[(∂θ/∂w)² − q²].

The scattering strength thus follows from q and from how the Bloch phase at fixed energy changes with the well width. Without barriers ∂θ/∂w = q and nothing is reflected, as must be.

**Many wrong wells**

Write x = ρ cos χ, y = ρ sin χ. Follow the exponential as a flow over unit time, x' = (g_f − g_b)y and y' = −(g_f + g_b)x:

(ln ρ)' = −g_b sin 2χ, χ' = −g_f − g_b cos 2χ.

To second order the wrong well changes ln ρ by

Δ ln ρ = −g_b sin 2χ + g_b g_f cos 2χ + g_b² cos² 2χ.

The first term averages to zero, because δ has zero mean and is independent of the χ reached so far. For the others the distribution of χ is needed. One period multiplies the average of e^{inχ} by e^{−inθ} and adds a correction of order σ². In the steady state that average is itself of order σ², unless nθ is a multiple of 2π. Only n = 2 and n = 4 enter here, so χ may be taken as uniform except near θ = 0, π and π/2. Then ln ρ grows by ⟨g_b²⟩/2 per period.

An eigenstate consists of two such growing solutions, one from each end, joined where they meet. It decays away from the joint at the same rate, so

1/ξ = q²σ²R_b/(2T_b sin²θ).

The first term of Δ ln ρ also gives the variance of ln ρ, which is ⟨g_b²⟩/2 = 1/ξ per period at leading order.

**The size for this superlattice**

I use rough typical values: monolayer 0.283 nm, V = 0.25 eV, m_w = 0.067 and m_b = 0.092 free masses. The period is 6.79 nm. Solving the equation for cos θ gives a miniband from 55.9 to 112.6 meV, 56.7 meV wide. I choose θ = 2π/5, inside the band but off its centre, where E = 70.0 meV, q = 0.3509 nm⁻¹, κ = 0.6592 nm⁻¹ and η = 1.368. Then

R_b/T_b = ¼(1.368 + 0.731)² sinh²(1.306) = 3.22.

With equal odds for −1, 0 and +1 monolayer, σ² = ⅔ monolayer² and σ = 0.2311 nm. Hence

1/ξ = (0.3509 × 0.2311)² × 3.22/(2 × 0.9045) = 0.0117,

so ξ ≈ 85 periods, or 580 nm. For a single well wrong by one monolayer the leading-order formula gives a reflection of 3.5 %, and the exact Bloch waves give 3.4 %.

The full transfer matrices make no weak-disorder expansion. I multiplied them for 8000 random chains of 1500 periods, after 200 periods to settle the phase, and averaged the growth of ln ρ. This gives ξ = 83.7 periods, with a sampling error of about 0.2, which is 2 % below the formula. With width steps of half a monolayer, the decay rate from the matrices exceeds the formula by less than 1 %, so the gap shrinks with the disorder.

Suppose instead that each well has 17 or 18 monolayers with equal odds. Then σ² = ¼ monolayer², and at the same θ the formula gives 228 periods and the matrices about 225. This other kind of one-monolayer disorder thus moves the answer by a factor of 2.7, the ratio of the variances.

**From decay length to number of periods**

The exponential describes the typical decay, but a real envelope fluctuates strongly about it. To average over eigenstates, pick a point x₀ and integrate the wave equation towards it from both ends. An eigenvalue occurs when the two phases match. The Schrödinger equation and its energy derivative show that the phase mismatch changes with E at a rate proportional to

Z = ∫ρ²(x)dx/ρ²(x₀).

A sum over eigenvalues near E is therefore an average over random chains with weight Z. The normalized envelope density at x₀ is 1/Z. Its weighted average, ⟨Z·1/Z⟩ = 1, counts the states, and that of its square, ⟨Z·1/Z²⟩ = ⟨1/Z⟩, sums their squared densities. The mean inverse participation number per state is thus ⟨1/Z⟩.

Seen outward from x₀, with s = |x−x₀|/ξ, the growth statistics found above give

ρ²(x)/ρ²(x₀) = exp[−2s + 2W(s)],

where W is a Brownian motion of variance s. Let Y be the integral of this over s from 0 to ∞, so that Z = ξ(Y₁ + Y₂) for the two sides. Putting a short piece ds in front of one side must leave the law of Y unchanged. That piece changes Y by ds + Y(−2ds + 2dW + 2dW²), which has mean ds and variance 4Y²ds. Zero probability flux then requires, for the density P(Y),

P = d(2Y²P)/dY, so P ∝ Y⁻² exp(−1/(2Y)).

Thus e = 1/(2Y) has the density exp(−e), and

1/Z = (2/ξ)e₁e₂/(e₁ + e₂).

The sum e₁ + e₂ has mean 2. The fraction f = e₁/(e₁ + e₂) is uniform and independent of the sum, with ⟨f(1−f)⟩ = 1/6. Hence ⟨1/Z⟩ = 2/(3ξ), and the envelope participation number is

1/⟨1/Z⟩ = 3ξ/2 ≈ 128 periods.

To see this in actual states, I diagonalized a finite-difference Hamiltonian, with a grid step of one monolayer, for four random chains of 2000 periods. I kept the 178 states within 1 meV of the working energy whose centres lay in the inner 80 % of a chain. Summing the probability over blocks of five periods removes the standing wave, whose phase 2θ per period completes two turns in five periods. The envelope participation number is 127 ± 4 periods. Without the blocks it is 89, because the standing wave leaves some periods nearly empty. If that modulation had full contrast, ⟨(1 + cos)²⟩ = 3/2 would reduce 128 to 85.

So the state decays over about 85 periods, and its envelope covers about 130.

**Scaling with disorder and barrier**

For weak disorder, at a fixed energy inside the miniband and away from its edges, ξ varies as 1/σ² if the mean structure is kept. For thick barriers R_b/T_b grows roughly as exp(2κb), so at fixed θ ξ shrinks by about that factor: a narrow miniband is easily broken up. With 16-monolayer barriers, at the same θ, the formula gives only 2.7 periods. There a single wrong well reflects a large part of the wave, so this number shows the trend and the end of the weak-disorder regime, not a reliable length.

Tight binding shows the same physics. Let each well have one level, hopping −J and energy E₀ − 2J cos θ. For one level shifted by ε, put incident and reflected waves on the left and t e^{iθn} on the right. Continuity at the shifted site gives r = t − 1, and the equation at that site gives

t = −2iJ sin θ/(ε − 2iJ sin θ), |r|² ≈ ε²/(4J² sin²θ).

Hence ξ = 8J² sin²θ/⟨ε²⟩. A quarter of the miniband width is J = 14.2 meV, and the band-centre energy falls by 5.34 meV per added monolayer. The result is 77 periods, 10 % below 85.

If J is taken not to depend on w, ε/(2J sin θ) is −δ ∂θ/∂w, which has the size of g_f. Tight binding thus puts the forward phase shift in place of the reflection and neglects q² beside (∂θ/∂w)². With ∂θ/∂w = 0.7495 nm⁻¹ at the working point, that step alone would shorten ξ by a factor 1.28. Taking J and the level shift from the whole band offsets part of this. For the 16-monolayer barrier the two formulas differ by 2 %.

**Scaling with energy**

The factor sin²θ makes states near the middle of the miniband the longest. At θ = 0.3π and 0.7π the formula gives 62 periods and the matrices 60 to 61.

At θ = π/2 the phase is not uniform. Each clean period reverses the sign of cos 2χ, so the random phase steps alternate between −(g_f + g_b cos 2χ) and −(g_f − g_b cos 2χ). A random flow of speed f changes a density P(χ) by ½∂(f∂(fP)). Averaging over the two flows and setting the flux to zero gives DP' + ½D'P = 0 with D = g_f² + g_b² cos² 2χ, so P ∝ D^(−1/2). The decay rate becomes g_b²⟨cos² 2χ⟩ in place of g_b²/2. Numerical integration gives a factor 0.931, and random matrices with half-monolayer steps give 0.936. For weak disorder, states at the centre are therefore about 7 % longer than the formula says; with steps of a full monolayer the excess is about 6 %.

Near the bottom the formula fails altogether. There 1/ξ ≈ A/θ², with A ≈ 0.9045/85.4 = 0.011 if the slow change of q²R_b/T_b is ignored. This makes sense only while 1/ξ is well below θ, which fails around θ ~ A^(1/3) ≈ 0.22. Near the bottom cos θ ≈ 1 − θ²/2, and the equation for cos θ gives it a slope of −0.054 per meV there. The corresponding energy above the bottom is therefore 0.22²/(2 × 0.054) ≈ 0.45 meV, and 1/θ suggests a length of about 5 periods. The random matrices give 8 periods at the clean band bottom. Disorder also pulls some states below the clean bottom, and these are short too. Since kT at 4.2 K is only 0.36 meV, a dilute cold electron gas in equilibrium sits mostly in them, not in the 85-period states.

**What a real superlattice changes**

The barriers need not be perfect either. Let them also vary by −1, 0 or +1 monolayer, independently of the wells. The reflection of a single wrong barrier, calculated from its transfer matrix, gives ξ = 74 periods for barriers alone to leading order (71 from random matrices). The rates add to 1/85 + 1/74, or 40 periods, and random matrices with both kinds of disorder give 38. This halves the answer when the two errors are independent. A misplaced interface instead widens a well and thins the adjacent barrier together; for the same variance of the well width, ξ then drops to about 28 periods. Energy-dependent masses, m_w(1 + E/1.5 eV) and m_b(1 + (E−V)/1.8 eV), matter less: at the same θ they give 91 periods.

The state must also stay coherent while it forms. The clean miniband speed (∂E/∂θ)/ħ is 33 periods per ps, so crossing ξ takes 2.6 ps. A rough room-temperature GaAs mobility of 8000 cm²/Vs corresponds to a scattering time μm_w/e of 0.3 ps, or 10 periods. On this estimate scattering hides the localization at 300 K. Coherence over ξ would need a mobility near 7 × 10⁴ cm²/Vs, if the mobility time is taken as the coherence time.

A free Gaussian packet that starts at its narrowest, whatever that width, is at least √(ħt/m_w) = 67 nm wide (rms) sideways after 2.6 ps. In-plane thermal motion at speed √(2kT/m_w) carries it a further 110 nm at 4.2 K and 480 nm at 77 K. The one-dimensional picture needs monolayer islands wider than these lengths; over smaller islands the electron averages the width, and the effective σ falls. Finally, a field F confines miniband states to about (miniband width)/(eFd) periods, where d is the period. This equals ξ at 1.0 kV/cm. Around that field both the field and the disorder limit the span, and together more than either alone: states there share only about 22 periods (no block smoothing), against 53 in the clean superlattice in the same field; only in fields roughly ten times larger does the field alone set it.
